\section*{Product of neutral carbon and silicon vacancy densities in silicon carbide, part 1}

(Sections cited here and not found follow in the second part.)

\section{Vacancy equilibrium in a closed crystal}

The product of two densities has the dimension of a density squared. In a crystal with few vacancies, a natural unit of density that does not depend on how many vacancies there are is $N$, the number of carbon sites per volume, which in SiC is also the number of silicon sites per volume. Energies can enter a dimensionless factor only after division by $kT$, where $k$ is the Boltzmann constant and $T$ the temperature. If $n_{\rm C}$ and $n_{\rm Si}$ are the equilibrium densities of carbon and silicon vacancies, then
\begin{equation}
n_{\rm C}n_{\rm Si}=N^2 f(\text{energies}/kT),
\end{equation}
with a dimensionless function $f$. A symmetry restricts the energies that $f$ may contain. The zero from which the energy of a carbon atom is counted is arbitrary, and so is the zero for silicon. No density may change when these zeros are moved.

Three energies describe the crystal. Let $g$ be the free energy of perfect SiC per formula unit, that is, per cell of one carbon and one silicon site. Let $a_{\rm C}$ be the change in free energy when a carbon atom is taken from one given site and put at the carbon energy zero, and let $a_{\rm Si}$ be the same quantity for silicon. Now count every carbon atom with an extra energy $c$. A cell contains one carbon atom, so $g$ becomes $g+c$. A crystal that loses a carbon atom loses the extra energy as well, so $a_{\rm C}$ becomes $a_{\rm C}-c$. A shift for silicon acts in the same way on $g$ and $a_{\rm Si}$. A linear combination $\alpha g+\beta a_{\rm C}+\gamma a_{\rm Si}$ survives both shifts if $\alpha=\beta$ and $\alpha=\gamma$. Up to a factor, one combination is left:
\begin{equation}
G_{\rm S}=g+a_{\rm C}+a_{\rm Si}.
\label{eq:GS}
\end{equation}
It is the cost of removing one atom of each kind from the interior and building the two into a new perfect cell at the surface.

The symmetry does not by itself exclude the carbon chemical potential $\mu_{\rm C}$, the free energy per carbon atom added. That quantity moves to $\mu_{\rm C}+c$ under the shift, so $a_{\rm C}+\mu_{\rm C}$ is also invariant. It does say that if the product is fixed by the crystal and the temperature alone, its energy must be $G_{\rm S}$. What has to be proved is that it is so fixed. The reason will be that a crystal can make a pair of vacancies, one of each kind, without exchanging any atom with its surroundings.

Consider a closed crystal with $N_{\rm C}$ carbon and $N_{\rm Si}$ silicon atoms at fixed temperature and pressure. The atom numbers are given, but the number of cells $M$ is not, because atoms can leave the interior and extend the crystal at its surface. The crystal is large enough for its surface energy not to matter. For now each site either holds its proper atom or is empty, every vacancy is neutral, and vacancies do not interact. The numbers of vacancies are then
\begin{equation}
v_{\rm C}=M-N_{\rm C},\qquad v_{\rm Si}=M-N_{\rm Si}.
\label{eq:count}
\end{equation}
If $M$ grows by one while the atom numbers stay fixed, each vacancy number grows by one.

The free energy has three parts. The $M$ cells, if all were filled, would contribute $Mg$. Each vacancy of kind $X$, where $X$ stands for C or Si, adds $a_X$. Each vacancy may also have several spin states and may loosen the vibrations of its neighbours, which multiplies its statistical weight by a number $\theta_X$ and adds $-kT\ln\theta_X$ to the free energy. This weight is kept apart from $a_X$, so that nothing is counted twice; the results contain the two in the combination $\theta_X e^{-a_X/kT}$. The third part is the entropy of arrangement. The $v_X$ vacancies can be placed on $M$ sites in $M!/(v_X!\,N_X!)$ ways, since $M-v_X=N_X$ sites are filled. The two sublattices are arranged independently, so the logarithms add:
\begin{align}
G={}&Mg+\sum_{X}v_X\left(a_X-kT\ln\theta_X\right)\nonumber\\
&-kT\sum_X\ln\frac{M!}{v_X!\,N_X!}.
\label{eq:G}
\end{align}

In equilibrium $G$ is least with respect to $M$ at fixed $N_{\rm C}$ and $N_{\rm Si}$. For a large number $n$, Stirling's formula $\ln n!\approx n\ln n-n$ gives $d\ln n!/dn\approx\ln n$. Equation (\ref{eq:count}) gives $dv_X/dM=1$. The factor $N_X!$ is constant in this variation and drops out. Hence
\begin{equation}
\frac{\partial}{\partial M}\ln\frac{M!}{v_X!\,N_X!}=\ln M-\ln v_X=-\ln x_X,
\end{equation}
where $x_X=v_X/M$ is the vacant fraction of the sites of kind $X$. The derivative of the whole free energy is
\begin{align}
\frac{\partial G}{\partial M}
&=g+\sum_X\left(a_X-kT\ln\theta_X+kT\ln x_X\right)\nonumber\\
&=G_{\rm S}+kT\ln\frac{x_{\rm C}x_{\rm Si}}{\theta_{\rm C}\theta_{\rm Si}}.
\label{eq:dGdM}
\end{align}
Setting it to zero and taking the exponential gives
\begin{equation}
x_{\rm C}x_{\rm Si}=K(T),\qquad
K(T)=\theta_{\rm C}\theta_{\rm Si}\,e^{-G_{\rm S}/kT}.
\label{eq:massaction}
\end{equation}
The stationary point is a minimum. Differentiating (\ref{eq:dGdM}) once more, with $\ln x_X=\ln v_X-\ln M$, gives
\begin{equation}
\frac{\partial^2G}{\partial M^2}=kT\left(\frac1{v_{\rm C}}+\frac1{v_{\rm Si}}-\frac2M\right)>0,
\label{eq:second}
\end{equation}
because each $v_X$ is smaller than $M$.

Multiplying each fraction by $N$ turns it into a density, $n_X=Nx_X$, and therefore
\begin{equation}
n_{\rm C}n_{\rm Si}=N^2\theta_{\rm C}\theta_{\rm Si}\,e^{-G_{\rm S}/kT}.
\label{eq:result}
\end{equation}
This has the form required by dimension and symmetry. No chemical potential was used to obtain it, and the right-hand side contains neither $N_{\rm C}$ nor $N_{\rm Si}$. Two crystals of different composition at the same temperature and pressure have different vacancy densities but the same product.

The composition fixes the individual densities. Subtracting the two equations in (\ref{eq:count}) and dividing by $M$ gives
\begin{equation}
x_{\rm C}-x_{\rm Si}=\Delta,\qquad \Delta=\frac{N_{\rm Si}-N_{\rm C}}{M}.
\end{equation}
Inserting $x_{\rm Si}=K/x_{\rm C}$ and multiplying by $x_{\rm C}$ gives $x_{\rm C}^2-\Delta x_{\rm C}-K=0$. The positive root is
\begin{equation}
x_{\rm C}=\frac{\Delta+\sqrt{\Delta^2+4K}}2 .
\end{equation}
With equal atom numbers both fractions equal $\sqrt K$. With a silicon excess much larger than $\sqrt K$, the carbon fraction tends to $\Delta$ and the silicon fraction to $K/\Delta$. In this model the excess of one element is taken up by vacancies of the other, while the rarer vacancy is suppressed in inverse proportion.

The carbon chemical potential can now be brought in, to show how it leaves the product. It is the change in the equilibrium free energy per carbon atom added at fixed $N_{\rm Si}$. When the atom is added, $M$ may readjust, but $\partial G/\partial M=0$ in equilibrium, so the readjustment does not contribute to first order. The derivative may be taken at fixed $M$, where $dv_{\rm C}/dN_{\rm C}=-1$: the added atom fills a vacancy. The arrangement term gives
\begin{equation}
\frac{\partial}{\partial N_{\rm C}}\ln\frac{M!}{v_{\rm C}!\,N_{\rm C}!}=\ln v_{\rm C}-\ln N_{\rm C}.
\end{equation}
The first sign is positive because $v_{\rm C}$ stands in the denominator and also decreases. From (\ref{eq:G}),
\begin{equation}
\mu_{\rm C}=-a_{\rm C}+kT\ln\theta_{\rm C}-kT\ln\frac{v_{\rm C}}{N_{\rm C}}.
\label{eq:mu}
\end{equation}
Since $v_{\rm C}=x_{\rm C}M$ and $N_{\rm C}=(1-x_{\rm C})M$, this rearranges to
\begin{equation}
\frac{x_{\rm C}}{1-x_{\rm C}}=\theta_{\rm C}\,e^{-(a_{\rm C}+\mu_{\rm C})/kT}.
\label{eq:occ}
\end{equation}
The same steps for silicon give the same equation with Si in place of C. The combination $a_{\rm C}+\mu_{\rm C}$ is the cost of moving a carbon atom from the crystal into a reservoir with chemical potential $\mu_{\rm C}$. A richer carbon supply raises that cost and lowers the number of carbon vacancies.

Add (\ref{eq:mu}) to its silicon counterpart, with $v_X/N_X=x_X/(1-x_X)$:
\begin{align}
\mu_{\rm C}+\mu_{\rm Si}={}&-a_{\rm C}-a_{\rm Si}
-kT\ln\frac{x_{\rm C}x_{\rm Si}}{\theta_{\rm C}\theta_{\rm Si}}\nonumber\\
&+kT\ln\left[(1-x_{\rm C})(1-x_{\rm Si})\right].
\end{align}
By (\ref{eq:massaction}) the logarithm in the first line is $-G_{\rm S}/kT$, so that line equals $-a_{\rm C}-a_{\rm Si}+G_{\rm S}=g$. Therefore
\begin{equation}
\mu_{\rm C}+\mu_{\rm Si}=g+kT\ln\left[(1-x_{\rm C})(1-x_{\rm Si})\right].
\label{eq:musum}
\end{equation}
For small fractions the logarithm is about $-(x_{\rm C}+x_{\rm Si})$, and the sum tends to $g$. In the dilute limit a carbon and a silicon atom taken from their reservoirs and joined into a perfect cell change the free energy by nothing. This is the condition that SiC is in equilibrium with whatever supplies its atoms.

In the same limit $1-x_X$ may be replaced by one in (\ref{eq:occ}), and the two densities become
\begin{align}
n_{\rm C}&=N\theta_{\rm C}\,e^{-(a_{\rm C}+\mu_{\rm C})/kT},\nonumber\\
n_{\rm Si}&=N\theta_{\rm Si}\,e^{-(a_{\rm Si}+g-\mu_{\rm C})/kT},
\label{eq:dilute}
\end{align}
where $\mu_{\rm Si}=g-\mu_{\rm C}$ was used in the second line. The factor $e^{-\mu_{\rm C}/kT}$ in the first density meets $e^{+\mu_{\rm C}/kT}$ in the second, and their product is (\ref{eq:result}) again. The cancellation rests on the equilibrium of the SiC phase. If $\mu_{\rm C}$ were lowered with $\mu_{\rm Si}$ held fixed, (\ref{eq:occ}) would still give the vacancy fractions of an imagined crystal, but their product would grow. The sum of the chemical potentials would then lie below $g$, and the crystal would lower the total free energy by giving up its atoms to the reservoirs.

The derivation used Stirling's formula and the most probable $M$. The size of the error this makes can be found from the statistical weight $w(M)=e^{-G/kT}$ with the factorials kept. Going from $M$ to $M+1$ multiplies each $M!$ by $M+1$ and each $v_X!$ by $v_X+1$, so that
\begin{equation}
(v_{\rm C}+1)(v_{\rm Si}+1)\,w(M+1)=K\,(M+1)^2\,w(M).
\end{equation}
On the left stand the vacancy numbers that belong to $M+1$. Summing over $M$ and dividing by the sum of the weights gives $\langle v_{\rm C}v_{\rm Si}\rangle=K\langle(M+1)^2\rangle$, where the brackets denote thermal means; the smallest possible $M$ adds nothing on the left because one vacancy number is zero there. The product of the means differs from the mean of the product by the variance of $M$, since both vacancy numbers follow $M$. By (\ref{eq:second}) this variance is about $v_{\rm C}v_{\rm Si}/(v_{\rm C}+v_{\rm Si})$ for small fractions, a share $1/(v_{\rm C}+v_{\rm Si})$ of the product. It vanishes for a large crystal.

A direct summation over $M$ tests these statements. It took $10^8$ carbon atoms, $g=-2\,kT$, $a_{\rm C}=7.6\,kT$, $a_{\rm Si}=10\,kT$, $\theta_{\rm C}=2$ and $\theta_{\rm Si}=3$. Then $G_{\rm S}=15.6\,kT$ and $K=6e^{-15.6}=1.0073\times10^{-6}$. The chemical potential was found from the change of the summed free energy when carbon atoms were added or removed. For three values of the silicon excess $N_{\rm Si}-N_{\rm C}$ the results were
\begin{equation}
\begin{array}{rccc}
N_{\rm Si}-N_{\rm C} & \mu_{\rm C}/kT & 10^3x_{\rm C} & 10^3x_{\rm Si}\\
-300\,000 & 1.1885 & 0.305 & 3.304\\
0 & -0.0037 & 1.004 & 1.004\\
300\,000 & -1.1950 & 3.296 & 0.306
\end{array}
\end{equation}
Each fraction changes by a factor of nearly eleven, while the product stays within $2\times10^{-5}$ of $K$, relative to $K$. The sum $\mu_{\rm C}+\mu_{\rm Si}$ lies below $g$ by $0.0036\,kT$ in the first and last rows and by $0.0020\,kT$ in the middle one, as (\ref{eq:musum}) requires.

Atoms on the wrong sublattice do not spoil the result, as long as they do not interact with the vacancies. Let $s$ carbon sites hold silicon atoms. The number of arrangements on that sublattice becomes $M!/(v_{\rm C}!\,s!\,r!)$, where $r$ is the number of carbon atoms on their own sites. Adding a cell with all atom numbers and all misplaced atoms held fixed again creates one vacancy of each kind and leaves $s$ and $r$ unchanged. The derivative is still $\ln M-\ln v_{\rm C}$, and (\ref{eq:massaction}) follows as before. The relation between composition and $x_{\rm C}-x_{\rm Si}$ does change, since misplaced atoms can also take up an excess.

For neutral, non-interacting vacancies in a large crystal at equilibrium, the product $n_{\rm C}n_{\rm Si}$ is fixed by temperature and pressure, whatever the composition or the carbon chemical potential. What remains is to put numbers to this law for SiC at growth temperature, to find how the product varies with temperature, and to see what changes when vacancies are charged, bind into pairs or fall out of equilibrium.

Numerical values quoted here were computed with a short program.
